# Névot–Croce factors and profile slicing for a layer thinner than its interfaces: verification in Python

```python
# Result under test: Parratt recursion with Nevot-Croce (NC) factors
# exp(-2 k_j k_{j+1} sigma_j^2) equals slicing of the summed error-function
# profile only to first order in density. The second-order difference has a
# closed form, with an overlap part that matters for layers thinner than
# their interface widths; NC can even give a reflectivity above one.
# Symbols: k = q/2 normal wave number in vacuum (1/nm), U = 4 pi r_e n_e
# (1/nm^2), d layer thickness (nm), s0 and s1 upper and lower widths (nm).
# Wave exp(+ikz) travels into the sample; upper interface at z = 0.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import least_squares
from scipy.special import erf, ndtr

r_e = const.physical_constants["classical electron radius"][0] * 1e9


def atoms_per_nm3(grams_per_cm3, molar_mass):
    return grams_per_cm3 / molar_mass * const.N_A * 1e-21


def parratt(k, U, thick, widths=None):
    """U: media from vacuum down; thick[m]: thickness of medium m+1."""
    kb = np.sqrt(k * k - U[-1] + 0j)
    r = 0j
    for m in range(len(U) - 2, -1, -1):
        ka = np.sqrt(k * k - U[m] + 0j)
        f = (ka - kb) / (ka + kb)
        if widths is not None:
            f = f * np.exp(-2 * ka * kb * widths[m]**2)
        p = r * np.exp(2j * kb * thick[m])
        r = (f + p) / (1 + f * p)
        kb = ka
    return r


def sliced(k, profile, lo, hi, U_sub, step):
    n = int(np.ceil((hi - lo) / step))
    h = (hi - lo) / n
    centres = lo + h * (np.arange(n) + 0.5)
    U = np.concatenate(([0], profile(centres), [U_sub]))
    return parratt(k, U, [h] * n + [0.0]) * np.exp(2j * k * lo)


def sum_profile(z, U1, U2, d, s0, s1):
    return U1 * ndtr(z / s0) + (U2 - U1) * ndtr((z - d) / s1)


def nc_layer(k, U1, U2, d, s0, s1):
    return parratt(k, [0, U1, U2], [d, 0.0], [s0, s1])


def slice_layer(k, U1, U2, d, s0, s1, step=0.02):
    w = 8 * max(s0, s1)
    return sliced(k, lambda z: sum_profile(z, U1, U2, d, s0, s1),
                  -w, d + w, U2, step)


def missing_terms(k, jumps, pos, widths):
    """Second-order (slicing - NC): self part and overlap part."""
    parts = [0j, 0j]
    for i in range(len(jumps)):
        for j in range(len(jumps)):
            a = pos[i] - pos[j] + 2j * k * widths[i]**2
            s = np.hypot(widths[i], widths[j])
            full = 0.5 * (1 + erf(a / s / np.sqrt(2)))
            gauss = np.exp(-(a / s)**2 / 2) / np.sqrt(2 * np.pi)
            step = 0.5 if i == j else float(i > j)
            term = ((full - step) / k**2
                    - 1j / k * (a * (full - step) + s * gauss))
            P = np.exp(2j * k * pos[i] - 2 * k**2 * widths[i]**2)
            parts[int(i != j)] += jumps[i] * jumps[j] * P * term / (4 * k**2)
    return parts


# ---------- inputs: rough typical densities ----------
wavelength = 0.154
k_total = 2 * np.pi / wavelength
rho_Hf, rho_Si = 13.3, 2.33
N_Hf = atoms_per_nm3(rho_Hf, 178.5)
N_Si = atoms_per_nm3(rho_Si, 28.09)
n_Hf, n_Si = 72 * N_Hf, 14 * N_Si
U1, U2 = 4 * np.pi * r_e * n_Hf, 4 * np.pi * r_e * n_Si
d, sA = 1.0, 1.5
print(f"wavelength {wavelength} nm; mass density Hf {rho_Hf}, "
      f"Si {rho_Si} g/cm3")
print(f"electron density Hf {n_Hf:.0f}, Si {n_Si:.0f} per nm3")
print(f"U Hf {U1:.4f}, U Si {U2:.4f} nm^-2")
print(f"critical q: Hf {2*np.sqrt(U1):.3f}, Si {2*np.sqrt(U2):.3f} nm^-1")
print(f"case A: d {d} nm, both widths {sA} nm")

# ---------- slicing against direct integration of the wave equation -------
worst = 0.0
for k in (0.4, 1.0):
    lo, hi = -8 * sA, d + 8 * sA
    k2 = np.sqrt(k * k - U2)
    sol = solve_ivp(
        lambda z, y: [y[1], (sum_profile(z, U1, U2, d, sA, sA) - k*k) * y[0]],
        (hi, lo), [1 + 0j, 1j * k2], method="DOP853", rtol=1e-11, atol=1e-13)
    psi, slope = sol.y[:, -1]
    r_ode = ((psi - slope / (1j * k)) / (psi + slope / (1j * k))
             * np.exp(2j * k * lo))
    r_cut = slice_layer(k, U1, U2, d, sA, sA, 0.01)
    worst = max(worst, abs(r_cut / r_ode - 1))
assert worst < 5e-4
print(f"slicing vs wave equation, largest relative shift of r {worst:.1e}")

# ---------- first and second order in density ----------
# Even and odd parts in the density scale separate the orders.
eps = 0.02


def orders(k, thickness):
    diff, full = [], []
    for e in (eps, -eps):
        cut = slice_layer(k, e*U1, e*U2, thickness, sA, sA, 0.01)
        diff.append(cut - nc_layer(k, e*U1, e*U2, thickness, sA, sA))
        full.append(cut)
    return ((full[0] - full[1]) / (2 * eps), (diff[0] - diff[1]) / (2 * eps),
            (diff[0] + diff[1]) / (2 * eps**2))


jumps = [U1, U2 - U1]
net_in_phase, overlap_in_phase = [], []
print("missing second-order part / first-order amplitude, case A:")
for k in (0.4, 0.7, 1.0):
    first, first_diff, second_diff = orders(k, d)
    born = sum(D * np.exp(2j*k*z - 2*k*k*sA**2)
               for D, z in zip(jumps, (0, d))) / (4 * k * k)
    assert abs(first / born - 1) < 2e-3
    assert abs(first_diff / born) < 2e-3
    own, overlap = missing_terms(k, jumps, [0, d], [sA, sA])
    assert abs(second_diff - own - overlap) < 0.01 * abs(own + overlap)
    net_in_phase.append((second_diff / born).real)
    overlap_in_phase.append(((second_diff - own) / born).real)
    print(f"  q {2*k:.1f} nm^-1: self {own/born:+.3f}, "
          f"overlap {overlap/born:+.3f}, sum {(own+overlap)/born:+.3f}")
# The overlap acts on the intensity at every q; the net in-phase part
# passes through zero near q = 2.0, so it is required only at the lower two.
assert min(abs(x) for x in overlap_in_phase) > 0.05
assert min(abs(x) for x in net_in_phase[:2]) > 0.05

# A lone interface has only a quadrature error at this order.
k = 1.0
pair = []
for e in (eps, -eps):
    cut = sliced(k, lambda z: e * U1 * ndtr(z / sA), -8*sA, 8*sA, e*U1, 0.01)
    pair.append(cut - parratt(k, [0, e * U1], [0.0], [sA]))
lone = (pair[0] + pair[1]) / (2 * eps**2)
lone /= U1 * np.exp(-2 * k * k * sA**2) / (4 * k * k)
assert abs(lone.real) < 0.01 * abs(lone.imag)
print(f"lone Hf surface, q 2.0 nm^-1: missing/first order "
      f"{lone.real:+.4f}{lone.imag:+.4f}i")

# The overlap dies out for a thick layer: the self terms then suffice.
d_thick, k = 12.0, 0.7
second_thick = orders(k, d_thick)[2]
own, overlap = missing_terms(k, jumps, [0, d_thick], [sA, sA])
assert abs(second_thick - own) < 0.02 * abs(own)
own_thin, overlap_thin = missing_terms(k, jumps, [0, d], [sA, sA])
assert abs(overlap_thin) > 0.1 * abs(own_thin)
print(f"overlap/self at q 1.4 nm^-1: d {d} nm "
      f"{abs(overlap_thin/own_thin):.3f}, d {d_thick} nm "
      f"{abs(overlap/own):.1e}")

# ---------- case A at full density ----------
q = np.array([0.4, 0.8, 1.2, 1.6, 2.0])
R_nc = abs(nc_layer(q/2, U1, U2, d, sA, sA))**2
R_cut = abs(slice_layer(q/2, U1, U2, d, sA, sA, 0.01))**2
R_coarse = abs(slice_layer(q/2, U1, U2, d, sA, sA, 0.02))**2
lone_cut = abs(sliced(q/2, lambda z: U1 * ndtr(z/sA),
                      -8*sA, 8*sA, U1, 0.01))**2
lone_nc = abs(parratt(q/2, [0, U1], [0.0], [sA]))**2
print("q (1/nm), angle (deg), R NC, R sliced, NC/sliced, same for lone Hf")
for i, qi in enumerate(q):
    angle = np.degrees(np.arcsin(qi / 2 / k_total))
    print(f"  {qi:.1f}  {angle:.3f}  {R_nc[i]:.3e}  {R_cut[i]:.3e}  "
          f"{R_nc[i]/R_cut[i]:.3f}  {lone_nc[i]/lone_cut[i]:.3f}")
shift = np.max(abs(R_coarse / R_cut - 1))
assert shift < 2e-3 and np.max(abs(R_nc / R_cut - 1)) > 0.1
print(f"step 0.02 -> 0.01 nm: largest relative shift of R {shift:.1e}")
z = np.linspace(-12, 13, 5001)
peak = sum_profile(z, U1, U2, d, sA, sA).max() / U1
print(f"case A: peak of summed profile {peak:.3f} of the Hf density")

# ---------- fitting NC to the sliced curve ----------
# Unknowns: thickness and one width common to both interfaces.
qf = np.linspace(0.3, 2.0, 120)


def log_R(p):
    return np.log10(abs(nc_layer(qf/2, U1, U2, p[0], p[1], p[-1]))**2)


def fit(target):
    goal = np.log10(target)
    grid = [(np.sum((log_R((t, w)) - goal)**2), t, w)
            for t in np.linspace(0.13, 4.03, 40)
            for w in np.linspace(0.52, 3.02, 51)]
    runs = [least_squares(lambda p: log_R(p) - goal, [t, w], jac="3-point",
                          bounds=([0.01, 0.1], [6.0, 4.0]),
                          xtol=1e-12, ftol=1e-12, gtol=1e-12, max_nfev=200)
            for _, t, w in sorted(grid)[:4]]
    best = min(runs, key=lambda run: run.cost)
    return best.x, np.sqrt(np.mean(best.fun**2))


R_model = abs(nc_layer(qf/2, U1, U2, d, sA, sA))**2
control, _ = fit(R_model)
assert np.allclose(control, [d, sA], atol=2e-3, rtol=0)
found, misfit = fit(abs(slice_layer(qf/2, U1, U2, d, sA, sA))**2)
print(f"NC fit to sliced curve, q 0.3 to 2.0 nm^-1: d {found[0]:.3f}, "
      f"common width {found[1]:.3f} nm")
print(f"rms misfit of that fit {misfit:.4f} decades; "
      f"thickness bias {100*(found[0]/d-1):+.1f} %")

# Diagnostic, not a test: both widths free, on data made by NC itself.
free = least_squares(lambda p: log_R(p) - np.log10(R_model), [1.15, 1.4, 1.6],
                     bounds=([0.02] * 3, [6.0] * 3), x_scale=0.1,
                     xtol=1e-13, ftol=1e-13, gtol=1e-13, max_nfev=300)
truth, h = np.array([d, sA, sA]), 1e-4
J = np.array([(log_R(truth + h*e) - log_R(truth - h*e)) / (2*h)
              for e in np.eye(3)]).T
print(f"both widths free, NC data: ends at d {free.x[0]:.3f}, widths "
      f"{free.x[1]:.3f}, {free.x[2]:.3f} nm")
print(f"  its rms misfit {np.sqrt(np.mean(free.fun**2)):.1e} decades; "
      f"condition number at true values {np.linalg.cond(J):.1f}")

# ---------- layer of zero thickness ----------
s_wide, kg = 4.0, 0.2
ghost = abs(nc_layer(kg, U1, U2, 0.0, s_wide, s_wide))**2
bare_nc = abs(parratt(kg, [0, U2], [0.0], [s_wide]))**2
bare_cut = abs(slice_layer(kg, U1, U2, 0.0, s_wide, s_wide))**2
assert ghost > 5 * bare_nc and ghost > 3 * bare_cut
sharp = abs(parratt(kg, [0, U1, U2], [0.0, 0.0]))**2
assert abs(sharp / abs(parratt(kg, [0, U2], [0.0]))**2 - 1) < 1e-10
print(f"zero-thickness Hf, widths {s_wide} nm, q {2*kg:.1f} nm^-1: "
      f"R NC {ghost:.4f}")
print(f"  bare Si: R NC {bare_nc:.4f}, R sliced {bare_cut:.4f}")

# ---------- case B: reflectivity above one ----------
s0, s1 = 1.5, 4.0
kb = np.linspace(np.sqrt(U2) * 1.001, np.sqrt(U1) * 0.999, 600)
R_B = abs(nc_layer(kb, U1, U2, d, s0, s1))**2
kap, k2 = np.sqrt(U1 - kb**2), np.sqrt(kb**2 - U2)
A0 = np.arctan(kap / kb) + kb * kap * s0**2
A2 = np.arctan(kap / k2) + kap * k2 * s1**2
damp = np.exp(-2 * kap * d)
flux = (4 * damp * np.sin(2*A0) * np.sin(2*A2)
        / abs(1 - damp * np.exp(-2j * (A0 + A2)))**2)
assert np.max(abs(1 - R_B - flux)) < 1e-9
R_Bcut = abs(slice_layer(kb, U1, U2, d, s0, s1))**2
top = np.argmax(R_B)
assert R_B[top] > 1.1 and R_Bcut.max() <= 1 + 1e-9
print(f"case B: d {d} nm, widths {s0} and {s1} nm")
print(f"  largest R NC {R_B[top]:.3f} at q {2*kb[top]:.3f} nm^-1, angle "
      f"{np.degrees(np.arcsin(kb[top]/k_total)):.3f} deg")
print(f"  there: kappa {kap[top]:.3f} nm^-1, kappa*s1 {kap[top]*s1:.3f}, "
      f"A0 {A0[top]:.3f}, A2 {A2[top]:.3f} rad")
print(f"  R sliced (summed profile) there {R_Bcut[top]:.4f}")


def product_profile(z):
    upper, lower = ndtr(z / s0), ndtr((z - d) / s1)
    return upper * (U1 * (1 - lower) + U2 * lower)


zB = np.linspace(-32, 33, 13001)
lowest = sum_profile(zB, U1, U2, d, s0, s1).min() / (4 * np.pi * r_e)
assert lowest < 0 and product_profile(zB).min() >= 0
R_prod = abs(sliced(kb, product_profile, -32, 33, U2, 0.02))**2
assert R_prod.max() <= 1 + 1e-9
s = np.hypot(s0, s1)
content = d * ndtr(d/s) + s * np.exp(-(d/s)**2/2) / np.sqrt(2*np.pi)
direct = quad(lambda t: ndtr(t/s0) * ndtr(-(t-d)/s1), -30, 40,
              points=[0, d], limit=200)[0]
assert abs(content - direct) < 1e-7
print(f"  lowest electron density of summed profile {lowest:.0f} per nm3")
print(f"  non-negative profile: R sliced there {R_prod[top]:.4f}, "
      f"Hf content {content:.3f} nm")

# ---------- neglected effects (rough atomic factors near 8 keV) ----------
f_Hf, f_Si = (-6.0, 5.0), (0.25, 0.33)
V1 = 4 * np.pi * r_e * N_Hf * (72 + f_Hf[0] - 1j * f_Hf[1])
V2 = 4 * np.pi * r_e * N_Si * (14 + f_Si[0] - 1j * f_Si[1])
i = 3
ab_nc = abs(nc_layer(q[i]/2, V1, V2, d, sA, sA))**2
ab_cut = abs(slice_layer(q[i]/2, V1, V2, d, sA, sA, 0.01))**2
print(f"rough f', f'': Hf {f_Hf}, Si {f_Si} electrons")
print(f"with them, q {q[i]} nm^-1: R sliced changes "
      f"{100*(ab_cut/R_cut[i]-1):+.1f} %, NC/sliced {ab_nc/ab_cut:.3f}")
R_Babs = abs(nc_layer(kb, V1, V2, d, s0, s1))**2
print(f"with them, case B between critical q: largest R NC {R_Babs.max():.3f}")
spread = 0.005
dk = k_total * np.radians(spread)
k3 = q[i] / 2 + dk * np.array([-1, 0, 1])
R3 = abs(slice_layer(k3, U1, U2, d, sA, sA, 0.01))**2
blur = 0.5 * (R3[0] - 2 * R3[1] + R3[2]) / R3[1]
print(f"angular spread {spread} deg rms, q {q[i]} nm^-1: R changes "
      f"{100*blur:+.2f} %")
conformal = (abs(parratt(q[i]/2, [0, U1, U2], [d, 0.0]))**2
             * np.exp(-q[i]**2 * sA**2))
print(f"long-range conformal roughness instead of grading, q {q[i]} nm^-1: "
      f"R/R sliced {conformal/R_cut[i]:.3f}")
print("all tests passed")
```

Running it gives:

```
wavelength 0.154 nm; mass density Hf 13.3, Si 2.33 g/cm3
electron density Hf 3231, Si 699 per nm3
U Hf 0.1144, U Si 0.0248 nm^-2
critical q: Hf 0.676, Si 0.315 nm^-1
case A: d 1.0 nm, both widths 1.5 nm
slicing vs wave equation, largest relative shift of r 1.5e-05
missing second-order part / first-order amplitude, case A:
  q 0.8 nm^-1: self -0.240+0.096j, overlap +0.107-0.031j, sum -0.133+0.065j
  q 1.4 nm^-1: self -0.267+0.095j, overlap +0.161-0.023j, sum -0.106+0.072j
  q 2.0 nm^-1: self -0.294+0.136j, overlap +0.296-0.023j, sum +0.003+0.113j
lone Hf surface, q 2.0 nm^-1: missing/first order -0.0000+0.5238i
overlap/self at q 1.4 nm^-1: d 1.0 nm 0.573, d 12.0 nm 9.3e-10
q (1/nm), angle (deg), R NC, R sliced, NC/sliced, same for lone Hf
  0.4  0.281  1.568e-01  1.250e-01  1.254  1.000
  0.8  0.562  7.893e-03  5.781e-03  1.365  0.989
  1.2  0.843  4.965e-04  3.768e-04  1.318  0.964
  1.6  1.124  1.970e-05  1.617e-05  1.219  0.925
  2.0  1.404  4.279e-07  4.109e-07  1.041  0.839
step 0.02 -> 0.01 nm: largest relative shift of R 9.1e-05
case A: peak of summed profile 0.356 of the Hf density
NC fit to sliced curve, q 0.3 to 2.0 nm^-1: d 0.832, common width 1.483 nm
rms misfit of that fit 0.0040 decades; thickness bias -16.8 %
both widths free, NC data: ends at d 1.003, widths 1.505, 1.495 nm
  its rms misfit 2.5e-06 decades; condition number at true values 1069.6
zero-thickness Hf, widths 4.0 nm, q 0.4 nm^-1: R NC 0.1324
  bare Si: R NC 0.0115, R sliced 0.0121
case B: d 1.0 nm, widths 1.5 and 4.0 nm
  largest R NC 1.885 at q 0.383 nm^-1, angle 0.269 deg
  there: kappa 0.279 nm^-1, kappa*s1 1.115, A0 1.089, A2 1.685 rad
  R sliced (summed profile) there 0.4230
  lowest electron density of summed profile -333 per nm3
  non-negative profile: R sliced there 0.4861, Hf content 2.251 nm
rough f', f'': Hf (-6.0, 5.0), Si (0.25, 0.33) electrons
with them, q 1.6 nm^-1: R sliced changes -21.5 %, NC/sliced 1.187
with them, case B between critical q: largest R NC 1.136
angular spread 0.005 deg rms, q 1.6 nm^-1: R changes +0.18 %
long-range conformal roughness instead of grading, q 1.6 nm^-1: R/R sliced 0.683
all tests passed
```
